**Envelope selection for a surface eroded by a vertical ion beam**

The surface height h(x,t) obeys h_t + H(h_x) = 0, where H(p) = (J/n) Y(arctan|p|), J is the ion flux, n the atomic density, Y the sputter yield and p the slope. With vanishing second-order smoothing ν h_xx, a valley follows the lower convex envelope of H and a ridge the upper concave envelope, each taken over the slopes between those of the two walls. The program asserts the kinematic law, the derivative and inflections of H, and the agreement of the tangent slopes with a discrete convex hull. It also integrates the smoothed equation for two values of ν and asserts that the height departs from the envelope solution on the predicted side, within |p_R − p_L|√(νt/π) up to a small numerical tolerance. For a flat surface meeting a wall of slope 2, and 500 s of erosion, the output gives edge speeds of 0.0483 nm/s in the valley and 0.0653 nm/s on the ridge. A single edge between the outer planes, which also satisfies the speed law, misses the selected height by 2.6 nm in the valley and 12.4 nm on the ridge. A last assertion shows that fourth-order smoothing makes a slope step overshoot, by 5.2 percent in the output, so the selection proof does not extend to surface diffusion.

## Program and output

```python
"""
Result under test: a surface y = h(x,t) eroded by a vertical ion beam obeys
    h_t + H(h_x) = 0,   H(p) = (J/n) Y(arctan|p|).
With vanishing smoothing nu*h_xx, two planes of slopes pL (x<0), pR (x>0) give
    valley pL<pR: h = max_p [p x - t H(p)]  (lower convex envelope of H)
    ridge  pL>pR: h = min_p [p x - t H(p)]  (upper concave envelope of H)
with p and the envelopes restricted to the slopes between pL and pR,
and the smoothed height differs from this, on one side only, by at most
    |pR-pL| sqrt(nu t/pi).
J: ion flux, n: atomic density, Y: sputter yield, p: slope, t: time.
Units: nm and s. The yield is the Yamamura angular form, exponent 2,
maximum at 60 degrees; all parameters are round model values.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.integrate import cumulative_trapezoid, trapezoid

ion_flux = 10.0        # nm^-2 s^-1
density = 50.0         # nm^-3
yield_normal = 1.0     # atoms per ion
exponent = 2.0
theta_max = np.pi / 3
T = 500.0              # s
steep = 2.0            # slope of the side wall
rate = ion_flux * yield_normal / density


def sputter_yield(theta):
    sec = 1 / np.cos(theta)
    return yield_normal * sec**exponent * np.exp(
        -exponent * np.cos(theta_max) * (sec - 1))


def H(p):
    s = np.sqrt(1 + p * p)
    return rate * s * s * np.exp(1 - s)


def dH(p):
    s = np.sqrt(1 + p * p)
    return rate * p * (2 - s) * np.exp(1 - s)


def degrees(p):
    return np.degrees(np.arctan(p))


# Kinematics: move a plane along its inward normal, read the vertical drop.
for p in (0.0, 0.8, 1.7, 4.0):
    theta = np.arctan(p)
    normal_speed = ion_flux * np.cos(theta) * sputter_yield(theta) / density
    moved = normal_speed * np.array([p, -1.0]) / np.hypot(p, 1.0)
    height_at_origin = moved[1] - p * moved[0]
    assert abs(height_at_origin + H(p)) < 1e-12

# Derivative and inflections against finite differences, yield maximum
# against a grid search.
grid = np.linspace(0.0, 6.0, 6001)
step = grid[1] - grid[0]
central = (H(grid + 1e-5) - H(grid - 1e-5)) / 2e-5
assert np.max(np.abs(central - dH(grid))) < 1e-8
angles = np.linspace(0, 1.5, 150001)
peak_angle = angles[np.argmax(sputter_yield(angles))]
assert abs(peak_angle - theta_max) < 2e-5
p_peak = np.tan(theta_max)
roots = np.roots([1, -4, 1, 3])
s_inflect = np.sort(roots.real[roots.real > 1])
p_inflect = np.sqrt(s_inflect**2 - 1)
curvature = H(grid + 1e-3) - 2 * H(grid) + H(grid - 1e-3)
changes = grid[:-1][np.sign(curvature[:-1]) != np.sign(curvature[1:])]
assert len(changes) == 2
assert np.max(np.abs(changes - p_inflect)) < 3 * step
assert p_inflect[0] < p_peak < p_inflect[1]

# Contrast: no maximum and convex; no maximum and yet nonconvex.
secant = np.sqrt(1 + grid**2)
assert np.all(np.diff(secant, 2) > 0)
saturating = 1 + grid**2 / (1 + grid**2)
assert np.all(np.diff(saturating) > 0)
assert np.diff(saturating, 2).min() < 0 < np.diff(saturating, 2).max()


# Tangent points of the envelopes.
def valley_tangent(b):
    return brentq(lambda p: dH(p) * (b - p) - H(b) + H(p),
                  0.0, p_inflect[0], xtol=1e-13)


p_valley = valley_tangent(steep)
p_ridge = brentq(lambda p: dH(p) * p - H(p) + H(0.0),
                 p_inflect[0], steep, xtol=1e-13)
p_below = valley_tangent(1.0)


def longest_hull_edge(p, f):
    """Ends of the longest straight piece of the lower convex hull."""
    hull = []
    for point in zip(p, f):
        while len(hull) > 1:
            (x1, y1), (x2, y2) = hull[-2], hull[-1]
            if (x2-x1)*(point[1]-y1) - (y2-y1)*(point[0]-x1) <= 0:
                hull.pop()
            else:
                break
        hull.append(point)
    xs = np.array(hull)[:, 0]
    k = np.argmax(np.diff(xs))
    return xs[k], xs[k + 1]


slopes = np.linspace(0.0, steep, 2001)
low = longest_hull_edge(slopes, H(slopes))
up = longest_hull_edge(slopes, -H(slopes))
assert np.allclose(low, (p_valley, steep), atol=2.5e-3)
assert np.allclose(up, (0.0, p_ridge), atol=2.5e-3)
short = np.linspace(0.0, 1.0, 2001)
assert np.allclose(longest_hull_edge(short, H(short)),
                   (p_below, 1.0), atol=2.5e-3)


# Chord test: selected edges keep one sign, the single edge does not.
def above_chord(a, b):
    q = np.linspace(a, b, 2001)[1:-1]
    return H(q) - H(a) - (H(b) - H(a)) / (b - a) * (q - a)


assert above_chord(p_valley, steep).min() > 0
assert above_chord(0.0, p_ridge).max() < 0
single = above_chord(0.0, steep)
assert single.min() < 0 < single.max()

# Heights from the max/min formula and from the fan-plus-edge slopes.
x = np.linspace(-100.0, 100.0, 2001)
dx = x[1] - x[0]


def selected_height(xs, sign):
    planes = np.outer(np.atleast_1d(xs), slopes) - T * H(slopes)
    return planes.max(axis=1) if sign > 0 else planes.min(axis=1)


def composite_height(sign):
    fine = np.linspace(-100.0, 100.0, 20001)
    if sign > 0:
        fan, left, right = np.linspace(0, p_valley, 4001), 0.0, steep
    else:
        fan, left, right = np.linspace(steep, p_ridge, 4001), steep, 0.0
    slope = np.interp(fine / T, dH(fan), fan, left=left, right=right)
    start = left * fine[0] - T * H(left)
    h = start + cumulative_trapezoid(slope, fine, initial=0)
    return h[::10]


for sign in (1, -1):
    gap = np.abs(composite_height(sign) - selected_height(x, sign))
    assert gap.max() < 0.02   # one fine cell times the slope jump


# Direct integration of the smoothed equation.
def evolve(left, right, nu):
    h = np.where(x < 0, left * x, right * x)
    steps = int(np.ceil(T / min(0.1, 0.4 * dx * dx / nu)))
    dt = T / steps
    for k in range(1, steps + 1):
        slope = (h[2:] - h[:-2]) / (2 * dx)
        bend = (h[2:] - 2 * h[1:-1] + h[:-2]) / dx**2
        h[1:-1] += dt * (nu * bend - H(slope))
        h[0] = left * x[0] - k * dt * H(left)
        h[-1] = right * x[-1] - k * dt * H(right)
    return h


x_single = T * (H(steep) - H(0.0)) / steep
h_single = -T * H(0.0)
edge = {1: T * dH(p_valley), -1: T * dH(p_ridge)}
middle = {1: (p_valley + steep) / 2, -1: p_ridge / 2}
jump = {1: steep - p_valley, -1: p_ridge}
name = {1: "valley", -1: "ridge"}
report = []
for sign in (1, -1):
    left, right = (0.0, steep) if sign > 0 else (steep, 0.0)
    target = selected_height(x, sign)
    offsets, errors = [], []
    for nu in (0.2, 0.0125):
        h = evolve(left, right, nu)
        excess = sign * (h - target)
        bound = steep * np.sqrt(nu * T / np.pi)
        assert excess.min() > -1e-3
        assert excess.max() < bound + 1e-3
        slope = np.gradient(h, dx)
        found = np.interp(sign * middle[sign], sign * slope, x)
        offsets.append(abs(found - edge[sign]))
        errors.append(excess.max())
        at_single = np.interp(x_single, x, h)
        assert sign * (at_single - h_single) > 1.0
        report.append((name[sign], nu, excess.max(), bound,
                       found, at_single))
    assert errors[1] < 0.5 * errors[0]
    assert offsets[1] < offsets[0]
    # height bound divided by slope jump, plus 1 nm for the edge width
    assert offsets[1] < bound / jump[sign] + 1.0

# Smoothing of a unit slope step: second order stays in range, fourth not.
k = np.linspace(1e-6, 7.0, 7001)
xi = np.linspace(0.0, 10.0, 501)
wave = np.sin(np.outer(xi, k)) / k
second = 0.5 + trapezoid(wave * np.exp(-k**2), k, axis=1) / np.pi
fourth = 0.5 + trapezoid(wave * np.exp(-k**4), k, axis=1) / np.pi
assert second.max() < 1 + 1e-5
assert fourth.max() > 1.01

print(f"ion flux J = {ion_flux:.1f} nm^-2 s^-1")
print(f"atomic density n = {density:.1f} nm^-3")
print(f"yield at normal incidence = {yield_normal:.1f} atoms/ion")
print(f"flat-surface erosion speed = {rate:.3f} nm/s")
print(f"erosion time = {T:.0f} s")
print(f"yield maximum: slope {p_peak:.4f}, angle {degrees(p_peak):.2f} deg")
print(f"yield at maximum = {sputter_yield(theta_max):.4f} atoms/ion")
for i in (0, 1):
    print(f"inflection {i+1}: s = {s_inflect[i]:.4f}, slope "
          f"{p_inflect[i]:.4f}, angle {degrees(p_inflect[i]):.2f} deg")
print(f"steep wall: slope {steep:.1f}, angle {degrees(steep):.2f} deg")
print(f"H(0) = {H(0.0):.5f} nm/s, H(2) = {H(steep):.5f} nm/s")
print(f"dH/dp at slope 2 = {dH(steep):.5f} nm/s")
for sign, pt in ((1, p_valley), (-1, p_ridge)):
    print(f"{name[sign]} tangent: slope {pt:.4f}, angle "
          f"{degrees(pt):.2f} deg, H = {H(pt):.5f} nm/s")
    print(f"{name[sign]} edge: speed {dH(pt):.5f} nm/s, "
          f"position {edge[sign]:.2f} nm")
    h_edge = selected_height(edge[sign], sign)[0]
    print(f"{name[sign]} height at edge = {h_edge:.2f} nm")
print(f"valley fan: x from 0 to {edge[1]:.2f} nm")
print(f"ridge fan: x from {T*dH(steep):.2f} to {edge[-1]:.2f} nm")
print(f"valley 0 to 1: tangent slope {p_below:.4f}, "
      f"edge speed {dH(p_below):.5f} nm/s")
print(f"single edge: speed {x_single/T:.5f} nm/s, "
      f"position {x_single:.2f} nm, height {h_single:.2f} nm")
print(f"H minus single chord: min {single.min():.5f}, "
      f"max {single.max():.5f} nm/s")
for sign in (1, -1):
    h_sel = selected_height(x_single, sign)[0]
    print(f"{name[sign]} selected height there = {h_sel:.2f} nm")
for label, nu, err, bound, found, at_single in report:
    print(f"{label}, nu = {nu:.4f} nm^2/s: max height deviation "
          f"{err:.3f} nm, bound {bound:.3f} nm")
    print(f"  edge found at {found:.2f} nm; height at single-edge "
          f"position {at_single:.2f} nm")
print(f"fourth-order smoothing: overshoot of a slope step = "
      f"{100*(fourth.max()-1):.2f} percent of the step")
print("done: every assertion held")
```

Printed output:

```
ion flux J = 10.0 nm^-2 s^-1
atomic density n = 50.0 nm^-3
yield at normal incidence = 1.0 atoms/ion
flat-surface erosion speed = 0.200 nm/s
erosion time = 500 s
yield maximum: slope 1.7321, angle 60.00 deg
yield at maximum = 1.4715 atoms/ion
inflection 1: s = 1.2391, slope 0.7317, angle 36.19 deg
inflection 2: s = 3.4605, slope 3.3129, angle 73.20 deg
steep wall: slope 2.0, angle 63.43 deg
H(0) = 0.20000 nm/s, H(2) = 0.29052 nm/s
dH/dp at slope 2 = -0.02743 nm/s
valley tangent: slope 0.2578, angle 14.46 deg, H = 0.20643 nm/s
valley edge: speed 0.04827 nm/s, position 24.13 nm
valley height at edge = -96.99 nm
ridge tangent: slope 1.1454, angle 48.88 deg, H = 0.27476 nm/s
ridge edge: speed 0.06527 nm/s, position 32.63 nm
ridge height at edge = -100.00 nm
valley fan: x from 0 to 24.13 nm
ridge fan: x from -13.72 to 32.63 nm
valley 0 to 1: tangent slope 0.6055, edge speed 0.08498 nm/s
single edge: speed 0.04526 nm/s, position 22.63 nm, height -100.00 nm
H minus single chord: min -0.00526, max 0.02488 nm/s
valley selected height there = -97.37 nm
ridge selected height there = -112.44 nm
valley, nu = 0.2000 nm^2/s: max height deviation 6.714 nm, bound 11.284 nm
  edge found at 27.36 nm; height at single-edge position -91.31 nm
valley, nu = 0.0125 nm^2/s: max height deviation 0.822 nm, bound 2.821 nm
  edge found at 24.63 nm; height at single-edge position -96.75 nm
ridge, nu = 0.2000 nm^2/s: max height deviation 8.087 nm, bound 11.284 nm
  edge found at 39.63 nm; height at single-edge position -119.06 nm
ridge, nu = 0.0125 nm^2/s: max height deviation 1.145 nm, bound 2.821 nm
  edge found at 33.76 nm; height at single-edge position -113.17 nm
fourth-order smoothing: overshoot of a slope step = 5.22 percent of the step
done: every assertion held
```
